# Inverse participation ratio of an exponentially localized lattice state: a numerical check

```python
"""Inverse participation ratio (IPR) of an exponentially localized lattice state.

Result under test: for psi_n = A exp(-|n|/L), n over all integers,
    P = sum |psi_n|^4 / (sum |psi_n|^2)^2 = coth(2/L) tanh(1/L)^2,
with P -> 1 for L -> 0 and P -> 1/(2L) for L -> infinity.
L: amplitude decay length in lattice spacings; P: IPR (dimensionless).
Example: chain with hopping -t and one site lowered by U (energies in eV).
All material parameters are rough model values for an amorphous SrTiO3 film.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize


def ipr(state):
    density = np.abs(state) ** 2
    return np.sum(density ** 2) / np.sum(density) ** 2


def ipr_from_sum(length, centre=0.0):
    reach = int(40 * length) + 20
    sites = np.arange(-reach, reach + 1)
    return ipr(np.exp(-np.abs(sites - centre) / length))


def ipr_formula(length):
    return np.tanh(1 / length) ** 2 / np.tanh(2 / length)


def chain(number, hopping):
    return -hopping * (np.eye(number, k=1) + np.eye(number, k=-1))


def trap_chain(number, hopping, depth):
    matrix = chain(number, hopping)
    matrix[number // 2, number // 2] -= depth
    return matrix


def trap_state(matrix):
    """Eigenvalue and eigenvector with the largest weight on the middle site."""
    values, vectors = np.linalg.eigh(matrix)
    chosen = np.argmax(np.abs(vectors[len(matrix) // 2]))
    return values[chosen], vectors[:, chosen]


# Closed form, its reduced form, and the midpoint-centred state
for length in (0.2, 0.5, 0.9, 1.0, 2.0, 5.0, 20.0, 50.0):
    direct = ipr_from_sum(length)
    tangent = np.tanh(1 / length)
    assert abs(direct - ipr_formula(length)) < 1e-12
    assert abs(direct - tangent * (1 + tangent ** 2) / 2) < 1e-12
    assert abs(ipr_from_sum(length, 0.5) - tangent / 2) < 1e-12

# Limits and first corrections, extracted from explicit sums
small_length, large_length = 0.2, 50.0
small_coefficient = (1 - ipr_from_sum(small_length)) / np.exp(-2 / small_length)
large_coefficient = (2 * large_length * ipr_from_sum(large_length) - 1) * large_length ** 2
assert abs(small_coefficient - 4) < 1e-3      # next term is about 10 q = 5e-4
assert abs(large_coefficient - 2 / 3) < 1e-3  # next term is of order 1/L^2 = 4e-4
q_test = np.exp(-2 / 0.4)
second_coefficient = (ipr_from_sum(0.4) - 1 + 4 * q_test) / q_test ** 2
assert abs(second_coefficient - 10) < 0.3     # next term is of order 20 q = 0.13


def continuum_ipr(length):
    fourth = 2 * quad(lambda x: np.exp(-4 * x / length), 0, np.inf)[0]
    second = 2 * quad(lambda x: np.exp(-2 * x / length), 0, np.inf)[0]
    return fourth / second ** 2


assert abs(continuum_ipr(3.0) - 1 / 6) < 1e-7

# Worked example: trap in a chain of Ti sites
spacing_nm, hop, depth = 0.39, 0.3, 0.8
film_sites, long_sites = 25, 201
decay = 1 / np.arcsinh(depth / (2 * hop))
energy_formula = -np.sqrt(4 * hop ** 2 + depth ** 2)
binding = -2 * hop - energy_formula
energy_long, state_long = trap_state(trap_chain(long_sites, hop, depth))
middle = long_sites // 2
ratios = np.abs(state_long[middle + 1:middle + 9] / state_long[middle:middle + 8])
assert np.allclose(ratios, np.exp(-1 / decay), atol=1e-6)
assert abs(energy_long - energy_formula) < 1e-10
assert abs(ipr(state_long) - ipr_formula(decay)) < 1e-10
film = trap_chain(film_sites, hop, depth)
energy_film, state_film = trap_state(film)
film_shift = ipr(state_film) - ipr(state_long)
assert abs(film_shift) < 1e-8

# Neglected effect: random site energies and hoppings
site_spread, hop_spread, samples = 0.10, 0.05, 2000
random = np.random.default_rng(7)
disordered = []
for _ in range(samples):
    bond_changes = random.normal(0, hop_spread, film_sites - 1)
    matrix = film + np.diag(random.normal(0, site_spread, film_sites))
    matrix += np.diag(bond_changes, 1) + np.diag(bond_changes, -1)
    disordered.append(ipr(trap_state(matrix)[1]))
disordered = np.array(disordered)

# Neglected effect: electric field, and tunnelling to absorbing electrodes
field_mv_cm = 1.0
field_v_nm = field_mv_cm * 1e6 / 1e7
positions = np.arange(film_sites) - film_sites // 2
tilted = film - np.diag(field_v_nm * spacing_nm * positions)
field_ipr = ipr(trap_state(tilted)[1])
open_film = tilted.astype(complex)
open_film[0, 0] -= 1j * hop
open_film[-1, -1] -= 1j * hop
open_values, open_vectors = np.linalg.eig(open_film)
resonance = np.argmax(np.abs(open_vectors[film_sites // 2]))
level_width = -2 * open_values[resonance].imag
assert 0 < level_width < 0.01 * binding
lifetime = constants.hbar / constants.e / level_width

# Neglected effect: hopping between parallel chains


def sheet_result(side, cross_hop):
    sheet = np.kron(chain(side, hop), np.eye(side))
    sheet += np.kron(np.eye(side), chain(side, cross_hop))
    centre = side * side // 2
    sheet[centre, centre] -= depth
    values, vectors = eigh(sheet, subset_by_index=[0, 0])
    return ipr(vectors[:, 0]), -2 * hop - 2 * cross_hop - values[0]


weak_cross = 0.03
weak_ipr, weak_binding = sheet_result(31, weak_cross)
full_ipr, full_binding = sheet_result(31, hop)
weak_shift = weak_ipr - sheet_result(21, weak_cross)[0]
full_shift = full_ipr - sheet_result(21, hop)[0]
assert abs(weak_shift) < 1e-3 and abs(full_shift) < 1e-3
assert full_ipr < weak_ipr < ipr(state_film)
assert full_binding > 0

# Neglected effect: local lattice relaxation of strength E_p
relax_energy = 0.20
relaxed_state = state_film
for _ in range(300):
    well = 2 * relax_energy * np.abs(relaxed_state) ** 2
    relaxed_state = trap_state(film - np.diag(well))[1]
relaxed_ipr = ipr(relaxed_state)
coupling = np.sqrt(2 * relax_energy)  # displacements scaled to unit stiffness


def total_energy(displacements):
    electronic = np.linalg.eigvalsh(film - np.diag(coupling * displacements))[0]
    return electronic + 0.5 * np.sum(displacements ** 2)


best = minimize(total_energy, np.zeros(film_sites), method="BFGS").x
minimized_ipr = ipr(trap_state(film - np.diag(coupling * best))[1])
assert abs(minimized_ipr - relaxed_ipr) < 1e-3
assert relaxed_ipr > ipr(state_film)

thermal = constants.k * 300 / constants.e

print("IPR from explicit sums (dimensionless; L in sites)")
for length in (0.2, 0.5, 1.0):
    print(f"L={length:.1f}: P={ipr_from_sum(length):.6f}, "
          f"1-4exp(-2/L)={1 - 4 * np.exp(-2 / length):.6f}")
for length in (2.0, 5.0, 20.0, 50.0):
    print(f"L={length:.1f}: P={ipr_from_sum(length):.6f}, 1/(2L)={1 / (2 * length):.6f}")
print(f"coefficient of -exp(-2/L), at L=0.2: {small_coefficient:.4f}")
print(f"coefficient of 1/L^2 in 2LP, at L=50: {large_coefficient:.4f}")
print(f"midpoint-centred state, L=0.2: P={ipr_from_sum(0.2, 0.5):.6f}")
print("Trap chain (rough model inputs)")
print(f"site spacing: {spacing_nm:.2f} nm")
print(f"hopping t: {hop:.2f} eV")
print(f"trap depth U: {depth:.2f} eV")
print(f"amplitude ratio per site: {np.exp(-1 / decay):.6f}")
print(f"decay length L: {decay:.4f} sites = {decay * spacing_nm:.4f} nm")
print(f"tanh(1/L), weight on trap site: {np.tanh(1 / decay):.4f}")
print(f"weight on trap site, diagonalized: {state_long[middle] ** 2:.4f}")
print(f"coth(2/L): {1 / np.tanh(2 / decay):.4f}")
print(f"P, formula: {ipr_formula(decay):.6f}")
print(f"P, diagonalized 201-site chain: {ipr(state_long):.6f}")
print(f"participation number 1/P: {1 / ipr_formula(decay):.4f} sites")
print(f"continuum estimate 1/(2L): {continuum_ipr(decay):.4f}")
print(f"trap level: {energy_long:.4f} eV; band bottom: {-2 * hop:.4f} eV")
print(f"binding energy: {binding:.4f} eV")
print(f"film: {film_sites} sites, {(film_sites - 1) * spacing_nm:.2f} nm between end sites")
print(f"P shift, 25-site minus 201-site chain: {film_shift:.1e}")
print("Neglected effects (rough model strengths)")
print(f"disorder SD: site {site_spread:.2f} eV, hopping {hop_spread:.2f} eV")
print(f"disorder, {samples} samples: mean P={disordered.mean():.4f}, SD={disordered.std():.4f}")
print(f"field: {field_mv_cm:.1f} MV/cm; energy step per site: {field_v_nm * spacing_nm:.4f} eV")
print(f"P in field: {field_ipr:.4f}")
print(f"electrode absorption strength at end sites: {hop:.2f} eV")
print(f"tunnelling width: {level_width:.2e} eV; lifetime: {lifetime:.2e} s")
print(f"kT at 300 K: {thermal:.4f} eV; binding/kT: {binding / thermal:.2f}")
print(f"interchain hopping {weak_cross:.2f} eV: P={weak_ipr:.4f}, binding={weak_binding:.4f} eV")
print(f"interchain hopping {hop:.2f} eV: P={full_ipr:.4f}, binding={full_binding:.4f} eV")
print(f"P shifts, 31x31 minus 21x21: weak {weak_shift:.1e}, full {full_shift:.1e}")
print(f"lattice relaxation E_p={relax_energy:.2f} eV: P={relaxed_ipr:.4f}")
print(f"same, by direct minimization: P={minimized_ipr:.4f}")
print("success")
```

Printed output:

```
IPR from explicit sums (dimensionless; L in sites)
L=0.2: P=0.999818, 1-4exp(-2/L)=0.999818
L=0.5: P=0.929973, 1-4exp(-2/L)=0.926737
L=1.0: P=0.601669, 1-4exp(-2/L)=0.458659
L=2.0: P=0.280402, 1/(2L)=0.250000
L=5.0: P=0.102532, 1/(2L)=0.100000
L=20.0: P=0.025042, 1/(2L)=0.025000
L=50.0: P=0.010003, 1/(2L)=0.010000
coefficient of -exp(-2/L), at L=0.2: 3.9995
coefficient of 1/L^2 in 2LP, at L=50: 0.6663
midpoint-centred state, L=0.2: P=0.499955
Trap chain (rough model inputs)
site spacing: 0.39 nm
hopping t: 0.30 eV
trap depth U: 0.80 eV
amplitude ratio per site: 0.333333
decay length L: 0.9102 sites = 0.3550 nm
tanh(1/L), weight on trap site: 0.8000
weight on trap site, diagonalized: 0.8000
coth(2/L): 1.0250
P, formula: 0.656000
P, diagonalized 201-site chain: 0.656000
participation number 1/P: 1.5244 sites
continuum estimate 1/(2L): 0.5493
trap level: -1.0000 eV; band bottom: -0.6000 eV
binding energy: 0.4000 eV
film: 25 sites, 9.36 nm between end sites
P shift, 25-site minus 201-site chain: 2.0e-11
Neglected effects (rough model strengths)
disorder SD: site 0.10 eV, hopping 0.05 eV
disorder, 2000 samples: mean P=0.6426, SD=0.0711
field: 1.0 MV/cm; energy step per site: 0.0390 eV
P in field: 0.6511
electrode absorption strength at end sites: 0.30 eV
tunnelling width: 3.95e-08 eV; lifetime: 1.67e-08 s
kT at 300 K: 0.0259 eV; binding/kT: 15.47
interchain hopping 0.03 eV: P=0.6457, binding=0.3433 eV
interchain hopping 0.30 eV: P=0.1953, binding=0.0766 eV
P shifts, 31x31 minus 21x21: weak -2.6e-09, full -8.0e-05
lattice relaxation E_p=0.20 eV: P=0.7874
same, by direct minimization: P=0.7874
success
```
